**Line removal and worm sampling in the hybridization expansion**

The program compares two estimators of the impurity Green's function G_ab(τ) = −⟨T d_a(τ) d_b†(0)⟩: removal of hybridization lines Δ_ab, and worm sampling of an open operator pair. Line removal misses open configurations whose closing line would make the hybridization determinant vanish. The program asserts that worm results for G_11 and G_12 agree with diagonalization within five standard errors, at bath coupling V = 0.5 t and at V = 0, where t is the local hopping. It also asserts that line removal gives zero for G_12 with separate baths, and zero for both components at V = 0. Further assertions cover the response of ln Z at zero hybridization, the part of G_11 lost with a single bath level (expansion and diagonalization agree within 0.002/t²), and finite pair-hopping and spin-flip correlators in a Kanamori impurity without off-diagonal one-particle functions. At V = 0.1 t the sampled variance of line removal is 2.76, against 2.72 from the leading-order formula; the asserted tolerance is 35 percent because the variance is itself sampled and higher orders are neglected.

## Program and output

```python
# Result under test: in the hybridization expansion, removing hybridization lines
# measures only Green's function configurations whose open operator pair can be
# closed by a line with nonzero determinant. Worm sampling has no such limit.
# G_ab(tau) = -<T d_a(tau) d_b^dagger(0)>; Delta(tau) = v^2 sum_k g_k(tau),
# g_k = -<T c_k c_k^dagger>; beta = inverse temperature; hopping t = energy unit.
# Exact references come from diagonalizing impurity plus discrete bath.
import math
import random
import numpy as np

BETA, U, HOP = 3.0, 2.0, 1.0
LEVELS = (-1.2, -0.4)
BATH = (-1.0, 1.0)
NBINS, NBATCH = 4, 20
WIDTH = BETA / NBINS
GX, GW = np.polynomial.legendre.leggauss(8)
GX, GW = (GX + 1) / 2, GW / 2


def annihilators(n):
    low = np.array([[0.0, 1.0], [0.0, 0.0]])
    par = np.diag([1.0, -1.0])
    result = []
    for k in range(n):
        m = np.eye(1)
        for j in range(n):
            m = np.kron(m, par if j < k else low if j == k else np.eye(2))
        result.append(m)
    return result


def impurity_h(c, hop):
    n1, n2 = c[0].T @ c[0], c[1].T @ c[1]
    h = LEVELS[0] * n1 + LEVELS[1] * n2 + U * n1 @ n2
    return h - hop * (c[0].T @ c[1] + c[1].T @ c[0])


def add_level(h, c, k, eps, couplings):
    h = h + eps * c[k].T @ c[k]
    for a, v in couplings:
        h = h + v * (c[a].T @ c[k] + c[k].T @ c[a])
    return h


def green(h, a, b, taus):
    e, u = np.linalg.eigh(h)
    e = e - e[0]
    prod = (u.T @ a @ u) * (u.T @ b.T @ u).T
    z = np.exp(-BETA * e).sum()
    return np.array([-np.exp(-(BETA - x) * e) @ prod @ np.exp(-x * e) / z
                     for x in taus])


def bin_green(h, a, b):
    return np.array([GW @ green(h, a, b, (k + GX) * WIDTH)
                     for k in range(NBINS)])


def log_z(h):
    e = np.linalg.eigvalsh(h)
    return -BETA * e[0] + math.log(np.exp(-BETA * (e - e[0])).sum())


def make_atom(hop):
    c = annihilators(2)
    e, u = np.linalg.eigh(impurity_h(c, hop))
    ops = [u.T @ m @ u for m in (c[0], c[1], c[0].T, c[1].T)]
    return e - e[0], ops


def bath_levels(energies):
    return [(x, 1 / (1 + math.exp(BETA * x))) for x in energies]


def delta(tau, v, levels):
    if tau > 0:
        return -v * v * sum(math.exp(-x * tau) * (1 - f) for x, f in levels)
    return v * v * sum(math.exp(-x * tau) * f for x, f in levels)


def local_trace(atom, ops):
    """Time-ordered trace; ops = (time, operator index), 0,1 = d, 2,3 = d^dagger."""
    e, mats = atom
    sign = 1
    for i in range(1, len(ops)):
        for j in range(i):
            if ops[j][0] < ops[i][0]:
                sign = -sign
    prod, prev = np.eye(4), 0.0
    for time, k in sorted(ops):
        prod = mats[k] @ (np.exp((prev - time) * e)[:, None] * prod)
        prev = time
    return sign * float(np.exp((prev - BETA) * e) @ prod.diagonal())


def hyb_det(ann, cre, v, levels):
    n = len(ann)
    if n == 0:
        return 1.0
    d = [[delta(y - x, v, levels) for x in ann] for y in cre]
    if n == 1:
        return d[0][0]
    if n == 2:
        return d[0][0] * d[1][1] - d[0][1] * d[1][0]
    return float(np.linalg.det(np.array(d)))


def weight(atom, ann, cre, worm, v, levels):
    w = hyb_det(ann[0], cre[0], v, levels) * hyb_det(ann[1], cre[1], v, levels)
    if w == 0:
        return 0.0
    ops = []
    if worm is not None:
        ops = [(worm[1], 0), (worm[2], 2 + worm[0])]
    for a in (0, 1):
        for x, y in zip(ann[a], cre[a]):
            ops += [(x, a), (y, 2 + a)]
    return w * local_trace(atom, ops)


def fold(u):
    sign = 1
    if u < 0:
        u, sign = u + BETA, -1
    return min(int(u / WIDTH), NBINS - 1), sign


def line_removal(ann, cre, v, levels):
    """Binned estimator of G_11 and G_12 from the inverse hybridization matrix."""
    out = np.zeros((2, NBINS))
    xs = [(a, x) for a in (0, 1) for x in ann[a]]
    ys = [(b, y) for b in (0, 1) for y in cre[b]]
    if not xs:
        return out
    d = [[delta(y - x, v, levels) if a == b else 0.0 for a, x in xs]
         for b, y in ys]
    m = np.linalg.inv(np.array(d))
    for j, (a, x) in enumerate(xs):
        if a == 0:
            for i, (b, y) in enumerate(ys):
                k, s = fold(x - y)
                out[b, k] -= s * m[j, i]
    return out


def jackknife(num, den):
    den = den.reshape((-1,) + (1,) * (num.ndim - 1))
    loo = (num.sum(0) - num) / (den.sum(0) - den)
    err = np.sqrt((len(num) - 1) * ((loo - loo.mean(0)) ** 2).mean(0))
    return num.sum(0) / den.sum(0), err


def sample(atom, v, levels, steps, eta, seed):
    """Metropolis sampling; eta = worm weights of (G_11, G_12), None = no worm."""
    rng = random.Random(seed)
    rnd = rng.random
    ann, cre, worm = [[], []], [[], []], None
    w = weight(atom, ann, cre, worm, v, levels)
    removal = None
    nz = np.zeros(NBATCH)
    rem = np.zeros((NBATCH, 2, NBINS))
    wrm = np.zeros((NBATCH, 2, NBINS))
    x1 = x2 = order = visits = 0.0
    for step in range(-2000, steps):
        na, nc, nw, factor = ann, cre, worm, 0.0
        if eta is not None and rnd() < 0.4:
            if worm is None:
                comp = int(2 * rnd())
                nw = (comp, BETA * rnd(), BETA * rnd())
                factor = 2 * BETA ** 2 * eta[comp]
            else:
                nw = None
                factor = 1 / (2 * BETA ** 2 * eta[worm[0]])
        else:
            a = int(2 * rnd())
            n = len(ann[a])
            na, nc = list(ann), list(cre)
            if rnd() < 0.5:
                na[a] = ann[a] + [BETA * rnd()]
                nc[a] = cre[a] + [BETA * rnd()]
                factor = BETA ** 2 / (n + 1) ** 2
            elif n > 0:
                i, j = int(n * rnd()), int(n * rnd())
                na[a] = ann[a][:i] + ann[a][i + 1:]
                nc[a] = cre[a][:j] + cre[a][j + 1:]
                factor = n ** 2 / BETA ** 2
        if factor > 0:
            w_new = weight(atom, na, nc, nw, v, levels)
            if rnd() * abs(w) < factor * abs(w_new):
                ann, cre, worm, w, removal = na, nc, nw, w_new, None
        if step < 0:
            continue
        b = step * NBATCH // steps
        s = 1 if w > 0 else -1
        if worm is None:
            if removal is None:
                removal = line_removal(ann, cre, v, levels)
                x = float(removal[0].sum()) / BETA ** 2
            nz[b] += s
            rem[b] += s * removal
            x1 += x
            x2 += x * x
            order += len(ann[0]) + len(ann[1])
            visits += 1
        else:
            k, f = fold(worm[1] - worm[2])
            wrm[b, worm[0], k] -= s * f
    if eta is not None:
        wrm /= np.array(eta)[None, :, None]
    return {"worm": jackknife(wrm / (BETA * WIDTH), nz),
            "removal": jackknife(rem / (BETA * WIDTH), nz),
            "var": x2 / visits - (x1 / visits) ** 2,
            "order": order / visits, "sign": nz.sum() / visits,
            "zfrac": visits / steps}


atom = make_atom(HOP)
c2 = annihilators(2)
h_atom = impurity_h(c2, HOP)
print(f"beta {BETA} 1/t, U {U} t, levels {LEVELS} t, bath {BATH} t")

# The derivative identity at zero hybridization contains the off-diagonal G_12.
eps, v = 1.0, 0.01
c3 = annihilators(3)
lz = [log_z(add_level(impurity_h(c3, HOP), c3, 2, eps, [(0, v), (1, s * v)]))
      for s in (1, -1)]
response = -(lz[0] - lz[1]) / (4 * v * v * BETA)
g12 = green(h_atom, c2[0], c2[1], BETA * GX)
kernel = np.array([delta(-BETA * x, 1.0, bath_levels([eps])) for x in GX])
integral = BETA * float(GW @ (kernel * g12))
assert abs(response - integral) < 0.01 * abs(integral)
print(f"ln Z response to Delta_12 at Delta=0: {response:.5f} 1/t")
print(f"same from integral over atomic G_12:  {integral:.5f} 1/t")


# First correction in V^2 with one bath level: supported and unsupported parts.
def first_order(at, tau, lev):
    pts = []
    for p, (l1, h1) in enumerate(((0, tau), (tau, BETA))):
        for q, (l2, h2) in enumerate(((0, tau), (tau, BETA))):
            for x, wx in zip(GX, GW):
                for y, wy in zip(GX, GW):
                    len1, len2 = h1 - l1, h2 - l2
                    if p != q:
                        pts.append((l1 + len1 * x, l2 + len2 * y,
                                    wx * wy * len1 * len2))
                    else:
                        big, small = l1 + len1 * x, l1 + len1 * x * y
                        jac = wx * wy * len1 ** 2 * x
                        pts += [(big, small, jac), (small, big, jac)]
    z0 = local_trace(at, [])
    n0 = local_trace(at, [(tau, 0), (0.0, 2)])
    z1, parts = 0.0, [0.0, 0.0]
    for ta, tc, jac in pts:
        line = jac * delta(tc - ta, 1.0, lev)
        z1 += line * local_trace(at, [(ta, 0), (tc, 2)])
        four = local_trace(at, [(tau, 0), (0.0, 2), (ta, 0), (tc, 2)])
        closed = hyb_det([tau, ta], [0.0, tc], 1.0, lev)
        parts[0 if abs(closed) > 1e-12 else 1] -= line * four / z0
    return parts[0] + n0 * z1 / z0 ** 2, parts[1]


one = bath_levels([0.3])
mid = BETA / 2
supported, lost = first_order(atom, mid, one)
v = 0.01
h_one = add_level(impurity_h(c3, HOP), c3, 2, 0.3, [(0, v)])
slope = float((green(h_one, c3[0], c3[0], [mid])
               - green(h_atom, c2[0], c2[0], [mid]))[0]) / v ** 2
lost_nohop = first_order(make_atom(0.0), mid, one)[1]
assert abs(slope - supported - lost) < 2e-3
assert abs(lost) > 0.01 and abs(lost_nohop) < 1e-12
print("One bath level at 0.3 t: dG_11(beta/2)/dV^2, in 1/t^2")
print(f"  diagonalization {slope:.4f}, full expansion {supported + lost:.4f}")
print(f"  kept by line removal {supported:.4f}, lost {lost:.4f}")
print(f"  lost part with local hopping off: {abs(lost_nohop):.1e}")

# Two-particle correlators that stay finite while off-diagonal one-particle G vanishes.
J, c8 = 0.4, annihilators(8)
num = [m.T @ m for m in c8]
hk = sum(-(3 * U - 5 * J) / 2 * num[k] for k in range(4))
hk = hk + U * (num[0] @ num[1] + num[2] @ num[3])
hk = hk + (U - 2 * J) * (num[0] @ num[3] + num[1] @ num[2])
hk = hk + (U - 3 * J) * (num[0] @ num[2] + num[1] @ num[3])
pair = c8[0].T @ c8[1].T @ c8[3] @ c8[2]
flip = c8[0].T @ c8[1] @ c8[3].T @ c8[2]
hk = hk + J * (pair + pair.T) - J * (flip + flip.T)
for k in range(4):
    hk = add_level(hk, c8, 4 + k, 0.3, [(k, 0.5)])
ek, uk = np.linalg.eigh(hk)
boltz = np.exp(-BETA * (ek - ek[0]))
rho = (uk * (boltz / boltz.sum())) @ uk.T
pair_val, flip_val = float(np.sum(rho * pair.T)), float(np.sum(rho * flip.T))
off = max(abs(green(hk, c8[a], c8[b], [0.4, mid])).max()
          for a in range(4) for b in range(a))
assert off < 1e-10 and abs(pair_val) > 1e-3 and abs(flip_val) > 1e-3
print(f"Kanamori impurity, U {U} t, J {J} t, bath level 0.3 t, coupling 0.5 t")
print(f"  largest off-diagonal one-particle G: {off:.1e}")
print(f"  pair-hopping correlator {pair_val:.5f}, spin-flip {flip_val:.5f}")

# Monte Carlo with diagonal hybridization, and with none at all.
levels = bath_levels(BATH)
c6 = annihilators(6)
h_full = impurity_h(c6, HOP)
for a in (0, 1):
    for k, x in enumerate(BATH):
        h_full = add_level(h_full, c6, 2 + 2 * a + k, x, [(a, 0.5)])
eta = (1 / BETA ** 2, 4 / BETA ** 2)
runs = {}
for v, steps, h, c, seed in ((0.5, 100000, h_full, c6, 11),
                             (0.0, 50000, h_atom, c2, 12)):
    r = sample(atom, v, levels, steps, eta, seed)
    runs[v] = r
    exact = np.array([bin_green(h, c[0], c[0]), bin_green(h, c[0], c[1])])
    wm, we = r["worm"]
    rm, re = r["removal"]
    print(f"Coupling {v} t: {steps} steps, mean order {r['order']:.3f}, "
          f"mean sign {r['sign']:.3f}, Z share {r['zfrac']:.3f}")
    print("  component, bin (1/t): exact | worm +- error | removal +- error")
    for a in (0, 1):
        for k in range(NBINS):
            print(f"  G_1{a + 1} {k * WIDTH:.2f}-{(k + 1) * WIDTH:.2f}: "
                  f"{exact[a, k]:.4f} | {wm[a, k]:.4f} +- {we[a, k]:.4f} | "
                  f"{rm[a, k] + 0.0:.4f} +- {re[a, k]:.4f}")
    assert np.all(abs(wm - exact) < 5 * we)
    assert np.max(abs(exact[1]) / we[1]) > 5
    assert np.max(abs(rm[1])) < 1e-10
    if v > 0:
        assert np.all(abs(rm[0] - exact[0]) < 5 * re[0])
        assert np.max(abs(exact[0]) / re[0]) > 5
    else:
        assert np.max(abs(rm)) == 0 and np.min(abs(exact[0])) > 0.01

# Weak hybridization: the second moment of line removal grows as 1/v^2.
v = 0.1
weak = sample(atom, v, levels, 120000, None, 13)
g11 = abs(green(h_atom, c2[0], c2[0], BETA * GX))
hyb = np.array([abs(delta(-BETA * x, v, levels)) for x in GX])
moment = float(GW @ (g11 / hyb)) / BETA ** 2
mean_g = float(GW @ green(h_atom, c2[0], c2[0], BETA * GX))
predicted = moment - mean_g ** 2
assert abs(weak["var"] / predicted - 1) < 0.35
print("Single-configuration variance of line removal, beta-averaged G_11")
print(f"  coupling 0.5 t: sampled {runs[0.5]['var']:.3f}")
print(f"  coupling {v} t: sampled {weak['var']:.3f}, "
      f"leading-order formula {predicted:.3f}")
print(f"  coupling {v} t: mean order {weak['order']:.4f}, "
      f"atomic average G_11 {mean_g:.4f}")
print("PASS")
```

Printed output:

```
beta 3.0 1/t, U 2.0 t, levels (-1.2, -0.4) t, bath (-1.0, 1.0) t
ln Z response to Delta_12 at Delta=0: -0.13562 1/t
same from integral over atomic G_12:  -0.13563 1/t
One bath level at 0.3 t: dG_11(beta/2)/dV^2, in 1/t^2
  diagonalization -0.0006, full expansion -0.0006
  kept by line removal -0.0297, lost 0.0291
  lost part with local hopping off: 0.0e+00
Kanamori impurity, U 2.0 t, J 0.4 t, bath level 0.3 t, coupling 0.5 t
  largest off-diagonal one-particle G: 4.2e-17
  pair-hopping correlator -0.01337, spin-flip 0.08844
Coupling 0.5 t: 100000 steps, mean order 0.571, mean sign 1.000, Z share 0.549
  component, bin (1/t): exact | worm +- error | removal +- error
  G_11 0.00-0.75: -0.1807 | -0.1845 +- 0.0068 | -0.1655 +- 0.0078
  G_11 0.75-1.50: -0.0786 | -0.0844 +- 0.0072 | -0.0766 +- 0.0056
  G_11 1.50-2.25: -0.1172 | -0.1099 +- 0.0070 | -0.1174 +- 0.0099
  G_11 2.25-3.00: -0.3639 | -0.3839 +- 0.0112 | -0.3755 +- 0.0127
  G_12 0.00-0.75: 0.1985 | 0.2042 +- 0.0081 | 0.0000 +- 0.0000
  G_12 0.75-1.50: 0.0223 | 0.0179 +- 0.0049 | 0.0000 +- 0.0000
  G_12 1.50-2.25: -0.0505 | -0.0451 +- 0.0039 | 0.0000 +- 0.0000
  G_12 2.25-3.00: -0.2243 | -0.2234 +- 0.0069 | 0.0000 +- 0.0000
Coupling 0.0 t: 50000 steps, mean order 0.000, mean sign 1.000, Z share 0.577
  component, bin (1/t): exact | worm +- error | removal +- error
  G_11 0.00-0.75: -0.1571 | -0.1726 +- 0.0112 | 0.0000 +- 0.0000
  G_11 0.75-1.50: -0.0508 | -0.0449 +- 0.0044 | 0.0000 +- 0.0000
  G_11 1.50-2.25: -0.0959 | -0.0897 +- 0.0077 | 0.0000 +- 0.0000
  G_11 2.25-3.00: -0.3678 | -0.3723 +- 0.0131 | 0.0000 +- 0.0000
  G_12 0.00-0.75: 0.2184 | 0.2343 +- 0.0093 | 0.0000 +- 0.0000
  G_12 0.75-1.50: 0.0259 | 0.0298 +- 0.0021 | 0.0000 +- 0.0000
  G_12 1.50-2.25: -0.0529 | -0.0536 +- 0.0023 | 0.0000 +- 0.0000
  G_12 2.25-3.00: -0.2459 | -0.2424 +- 0.0092 | 0.0000 +- 0.0000
Single-configuration variance of line removal, beta-averaged G_11
  coupling 0.5 t: sampled 0.125
  coupling 0.1 t: sampled 2.762, leading-order formula 2.723
  coupling 0.1 t: mean order 0.0208, atomic average G_11 -0.1679
PASS
```
